# A Real Level Shift Moves an Intruder Pole Without Removing It: a numerical check

```python
# Result under test: a real level shift eps moves the second-order pole of an
# outer state from gap = 0 to gap = -eps; it does not remove it. The usual
# correction of the shifted energy makes the moved pole a double pole.
# Symbols: x scan coordinate; gap = zeroth-order energy of an outer state minus
# that of the reference; v coupling of the intruder to the reference;
# eps shift (real, or imaginary as 1j*eps); eta error tolerance.
# "plain" = V.c ; "corrected" = 2 V.c + c.A.c with the shifted amplitudes c.
# Energies are in hartree (Eh) inside the program.
import numpy as np
from scipy.optimize import brentq
from scipy.constants import physical_constants

EH_EV = physical_constants["Hartree energy in eV"][0]
ordinary_gap = np.array([1.0, 1.5, 2.0])
ordinary_v = np.array([0.10, 0.12, 0.15])
v0, gap_start, slope = 0.002, 0.401, 0.8
diag_pert = 1.0      # diagonal perturbation of the intruder in the full H
eps, eps_big, eta = 0.2, 0.5, 1.0e-3
rng = np.random.default_rng(7)
rot, _ = np.linalg.qr(rng.normal(size=(4, 4)))


def intruder_gap(x):
    return gap_start - slope * np.asarray(x, dtype=float)


def outer_matrix(x):
    x = np.atleast_1d(np.asarray(x, dtype=float))
    gaps = np.empty((x.size, 4))
    gaps[:, :3] = ordinary_gap
    gaps[:, 3] = intruder_gap(x)
    return np.einsum("ik,nk,jk->nij", rot, gaps, rot)


def solve_pt2(x, shift=0.0, v=v0):
    """Plain energy, corrected energy and squared norm of the amplitudes."""
    a = outer_matrix(x)
    b = rot @ np.append(ordinary_v, v)
    rhs = np.broadcast_to(-b[:, None], (a.shape[0], 4, 1))
    c = np.linalg.solve(a + shift * np.eye(4), rhs)[..., 0].real
    plain = c @ b
    corrected = 2 * plain + np.einsum("ni,nij,nj->n", c, a, c)
    return plain, corrected, np.sum(c * c, axis=1)


def intruder_terms(x, shift=0.0, v=v0):
    full = solve_pt2(x, shift, v)
    without = solve_pt2(x, shift, 0.0)
    return full[0] - without[0], full[1] - without[1]


def exact_states(x, v=v0):
    a = outer_matrix(x) + diag_pert * np.outer(rot[:, 3], rot[:, 3])
    b = rot @ np.append(ordinary_v, v)
    h = np.zeros((a.shape[0], 5, 5))
    h[:, 1:, 1:] = a
    h[:, 0, 1:] = b
    h[:, 1:, 0] = b
    return np.linalg.eigh(h)


# Closed formulas for the intruder term against the linear solves
points = np.append(np.linspace(0, 1, 11), 0.75)
points.sort()
d = intruder_gap(points)
plain, corr = intruder_terms(points, eps)
assert np.allclose(plain, -v0**2 / (d + eps), rtol=1e-7, atol=1e-14)
assert np.allclose(corr, -v0**2 * (d + 2 * eps) / (d + eps)**2,
                   rtol=1e-7, atol=1e-14)
im_plain, im_corr = intruder_terms(points, 1j * eps)
assert np.allclose(im_plain, -v0**2 * d / (d**2 + eps**2),
                   rtol=1e-7, atol=1e-14)
assert np.allclose(im_corr, -v0**2 * d * (d**2 + 2 * eps**2)
                   / (d**2 + eps**2)**2, rtol=1e-7, atol=1e-14)
# The corrected energy equals the plain one minus eps times the squared norm
e_plain, e_corr, norm2 = solve_pt2(points, eps)
assert np.allclose(e_corr, e_plain - eps * norm2, rtol=1e-9, atol=1e-13)

# Pole positions: zero of the reciprocal intruder term
poles = {}
for s in (0.0, 0.1, 0.2, 0.3):
    poles[s] = brentq(lambda x: 1 / intruder_terms(x, s)[0][0], 0, 1,
                      xtol=1e-13)
    assert abs(intruder_gap(poles[s]) + s) < 1e-8

# Order of the moved pole and signs on its two sides
near = (gap_start + eps - np.array([1e-3, 1e-4, -1e-3, -1e-4])) / slope
p_near, c_near = intruder_terms(near, eps)
order_plain = np.log10(abs(p_near[1] / p_near[0]))
order_corr = np.log10(abs(c_near[1] / c_near[0]))
assert abs(order_plain - 1) < 0.01 and abs(order_corr - 2) < 0.01
assert p_near[0] < 0 < p_near[2] and np.all(c_near < 0)

# Width in x of the damaged window, counted on a fine midpoint grid
n_fine = 40000
fine = (np.arange(n_fine) + 0.5) / n_fine


def widths(shift, v):
    return [np.mean(np.abs(t) > eta) for t in intruder_terms(fine, shift, v)]


w_none = widths(0.0, v0)[0]
w_plain, w_corr = widths(eps, v0)
w_plain_half, w_corr_half = widths(eps, v0 / 2)
for v, wp, wc in ((v0, w_plain, w_corr),
                  (v0 / 2, w_plain_half, w_corr_half)):
    assert abs(wp - 2 * v**2 / eta / slope) < 1e-4
    assert abs(wc - np.sqrt(v**4 + 4 * eta * eps * v**2) / eta / slope) < 1e-4
assert abs(w_none - w_plain) < 1e-4

# A shift larger than the deepest negative gap clears this scan
big_plain, big_corr = intruder_terms(fine, eps_big)
assert eps_big > -intruder_gap(1.0)
assert np.all(big_plain < 0)
assert max(np.abs(big_plain).max(), np.abs(big_corr).max()) < eta

# Imaginary shift: bounded everywhere on the scan
imf_plain, imf_corr = intruder_terms(fine, 1j * eps)
t = np.sqrt((np.sqrt(17) - 3) / 2)
bound_factor = t * (t**2 + 2) / (t**2 + 1)**2
max_im_plain, max_im_corr = np.abs(imf_plain).max(), np.abs(imf_corr).max()
assert np.isclose(max_im_plain, v0**2 / (2 * eps), rtol=1e-5)
assert np.isclose(max_im_corr, bound_factor * v0**2 / eps, rtol=1e-5)

# Bias that each shift puts on the ordinary states
base = solve_pt2(0.0, 0.0, 0.0)[0][0]
weights = ordinary_v**2 / ordinary_gap
bias = {}
for s in (eps, eps_big):
    r = solve_pt2(0.0, s, 0.0)
    bias[s] = (r[0][0] - base, r[1][0] - base)
    lost = s / (ordinary_gap + s)
    assert np.allclose(bias[s], (weights @ lost, weights @ lost**2), rtol=1e-9)
r = solve_pt2(0.0, 1j * eps, 0.0)
bias_im = (r[0][0] - base, r[1][0] - base)
lost = eps**2 / (ordinary_gap**2 + eps**2)
assert np.allclose(bias_im, (weights @ lost, weights @ lost**2), rtol=1e-9)

# Full diagonalization: the lowest state is smooth and reference-dominated
xs = np.linspace(0, 1, 201)
ex_e, ex_c = exact_states(xs)
ex_gap = (ex_e[:, 1] - ex_e[:, 0]).min()
ex_weight = (ex_c[:, 0, 0]**2).min()
ex_effect = np.abs(ex_e[:, 0] - exact_states(xs, 0.0)[0][:, 0]).max()
ex_range = np.ptp(ex_e[:, 0])
assert ex_gap > 0.5 and ex_weight > 0.9 and ex_effect < 1e-5

m = 1000.0
print("ordinary gaps (Eh):", ordinary_gap)
print("ordinary couplings (Eh):", ordinary_v)
print(f"intruder coupling v = {v0:.3f} Eh")
print(f"intruder gap = {gap_start:.3f} - {slope:.1f} x Eh")
print(f"intruder diagonal perturbation = {diag_pert:.1f} Eh")
print(f"shift eps = {eps:.1f} Eh, large shift = {eps_big:.1f} Eh")
print(f"tolerance eta = {m*eta:.1f} mEh")
print("Total energies in mEh (real and imaginary eps = 0.2 Eh)"
      if eps == 0.2 else "Total energies in mEh")
print("x, gap/Eh, no shift, plain, corrected, imag corrected, full diag")
none_e = solve_pt2(points)[0]
imag_e = solve_pt2(points, 1j * eps)[1]
full_e = exact_states(points)[0][:, 0]
for i, x in enumerate(points):
    print(f"{x:.2f} {d[i]:7.3f} {m*none_e[i]:9.3f} {m*e_plain[i]:9.3f} "
          f"{m*e_corr[i]:10.3f} {m*imag_e[i]:9.3f} {m*full_e[i]:9.3f}")
for s, x in poles.items():
    print(f"pole for real shift {s:.1f} Eh: x = {x:.5f}, "
          f"gap = {intruder_gap(x):.4f} Eh")
print(f"pole order: plain {order_plain:.3f}, corrected {order_corr:.3f}")
t_none = intruder_terms([0.5, 0.75])[0]
t_p, t_c = intruder_terms([0.5, 0.75], eps)
for i, x in enumerate((0.5, 0.75)):
    print(f"intruder term x={x:.2f} (mEh): none {m*t_none[i]:.4f}, "
          f"plain {m*t_p[i]:.4f}, corr {m*t_c[i]:.4f}")
print(f"corrected intruder term at x=0.75: {t_c[1]:.4f} Eh "
      f"= {t_c[1]*EH_EV:.2f} eV")
for s in (0.0, eps):
    w = 1 / (1 + solve_pt2([0.5, 0.75], s)[2])
    print(f"reference weight, shift {s:.1f} Eh: x=0.50 {w[0]:.4f}, "
          f"x=0.75 {w[1]:.4f}")
print(f"window width in x: none {w_none:.4f}, plain {w_plain:.4f}, "
      f"corrected {w_corr:.4f}")
print(f"same with v halved: plain {w_plain_half:.4f}, "
      f"corrected {w_corr_half:.4f}")
print(f"deepest gap on scan: {intruder_gap(1.0):.3f} Eh")
print(f"large shift, max intruder term (mEh): plain "
      f"{m*np.abs(big_plain).max():.4f}, corr {m*np.abs(big_corr).max():.4f}")
for s, b in bias.items():
    print(f"ordinary-state bias, real {s:.1f} Eh (mEh): plain {m*b[0]:.3f}, "
          f"corrected {m*b[1]:.3f}")
print(f"ordinary-state bias, imag {eps:.1f} Eh (mEh): plain "
      f"{m*bias_im[0]:.3f}, corrected {m*bias_im[1]:.3f}")
print(f"imag shift, max intruder term (mEh): plain {m*max_im_plain:.5f}, "
      f"corrected {m*max_im_corr:.5f}")
print(f"imag corrected bound factor: {bound_factor:.4f} (times v^2/eps)")
print(f"full diag: min gap {ex_gap:.4f} Eh, min ref weight {ex_weight:.4f}")
print(f"full diag: max intruder effect {m*ex_effect:.5f} mEh, "
      f"energy range {m*ex_range:.5f} mEh")
print("all tests passed")
```

Running it gives:

```
ordinary gaps (Eh): [1.  1.5 2. ]
ordinary couplings (Eh): [0.1  0.12 0.15]
intruder coupling v = 0.002 Eh
intruder gap = 0.401 - 0.8 x Eh
intruder diagonal perturbation = 1.0 Eh
shift eps = 0.2 Eh, large shift = 0.5 Eh
tolerance eta = 1.0 mEh
Total energies in mEh (real and imaginary eps = 0.2 Eh)
x, gap/Eh, no shift, plain, corrected, imag corrected, full diag
0.00   0.401   -30.860   -27.038    -30.355   -30.841   -30.203
0.10   0.321   -30.862   -27.039    -30.357   -30.843   -30.203
0.20   0.241   -30.867   -27.040    -30.360   -30.845   -30.203
0.30   0.161   -30.875   -27.042    -30.364   -30.847   -30.203
0.40   0.081   -30.899   -27.045    -30.371   -30.844   -30.204
0.50   0.001   -34.850   -27.051    -30.386   -30.831   -30.204
0.60  -0.079   -30.799   -27.064    -30.434   -30.818   -30.204
0.70  -0.159   -30.825   -27.129    -30.920   -30.815   -30.205
0.75  -0.199   -30.830   -31.031   -834.346   -30.816   -30.205
0.80  -0.239   -30.833   -26.929    -30.770   -30.817   -30.205
0.90  -0.319   -30.837   -26.998    -30.369   -30.820   -30.206
1.00  -0.399   -30.840   -27.011    -30.346   -30.822   -30.206
pole for real shift 0.0 Eh: x = 0.50125, gap = 0.0000 Eh
pole for real shift 0.1 Eh: x = 0.62625, gap = -0.1000 Eh
pole for real shift 0.2 Eh: x = 0.75125, gap = -0.2000 Eh
pole for real shift 0.3 Eh: x = 0.87625, gap = -0.3000 Eh
pole order: plain 1.000, corrected 1.998
intruder term x=0.50 (mEh): none -4.0000, plain -0.0199, corr -0.0397
intruder term x=0.75 (mEh): none 0.0201, plain -4.0000, corr -804.0000
corrected intruder term at x=0.75: -0.8040 Eh = -21.88 eV
reference weight, shift 0.0 Eh: x=0.50 0.1991, x=0.75 0.9784
reference weight, shift 0.2 Eh: x=0.50 0.9836, x=0.75 0.1993
window width in x: none 0.0100, plain 0.0100, corrected 0.0709
same with v halved: plain 0.0025, corrected 0.0354
deepest gap on scan: -0.399 Eh
large shift, max intruder term (mEh): plain 0.0396, corr 0.2356
ordinary-state bias, real 0.2 Eh (mEh): plain 3.819, corrected 0.504
ordinary-state bias, real 0.5 Eh (mEh): plain 7.983, corrected 2.161
ordinary-state bias, imag 0.2 Eh (mEh): plain 0.664, corrected 0.019
imag shift, max intruder term (mEh): plain 0.01000, corrected 0.01574
imag corrected bound factor: 0.7872 (times v^2/eps)
full diag: min gap 0.6312 Eh, min ref weight 0.9794
full diag: max intruder effect 0.00621 mEh, energy range 0.00347 mEh
all tests passed
```
